# Why tungsten hexafluoride is octahedral and hexamethyltungsten is a distorted prism: test program

```python
"""
Why a model d0 ML6 complex can be octahedral with pi donors but prismatic
without them.

Result under test: for filled ligand levels at 0 and empty d levels at gap,
    E_cov = -sum_k [sqrt(gap^2 + 4 w_k) - gap],
where w_k are eigenvalues of K = V V^T and V is the metal-ligand coupling.
For small opposite rotations +omega and -omega of two octahedral faces,
to second order in omega,
    E_cov(omega)-E_cov(0) = -4 (we-wt) [g'(wt)-g'(we)] omega^2,
    we = 3 b_sigma^2, wt = 4 b_pi^2, g'(w) = 2/sqrt(gap^2+4w).
Repulsion is B sum_pairs (R/r)^6, at fixed metal-ligand distance R.
Its twist coefficient is 147 B/32. Energies are in eV, angles in radians
unless a printed label says degrees.
"""
import numpy as np
from scipy.optimize import brentq, minimize, minimize_scalar

B_SIGMA, B_PI, REPULSION = 2.5, 1.5, 0.7
SMALL_GAP, LARGE_GAP = 4.0, 8.0
PAIRS = np.triu_indices(6, 1)
rng = np.random.default_rng(7)

# Orthonormal traceless tensors representing the five d orbitals.
TENSORS = np.zeros((5, 3, 3))
for row, (a, b) in enumerate([(0, 1), (1, 2), (2, 0)]):
    TENSORS[row, a, b] = TENSORS[row, b, a] = 1 / np.sqrt(2)
TENSORS[3] = np.diag([1, -1, 0]) / np.sqrt(2)
TENSORS[4] = np.diag([-1, -1, 2]) / np.sqrt(6)


def unit_rows(vectors):
    return vectors / np.linalg.norm(vectors, axis=1)[:, None]


def two_triangles(theta_up, theta_low, azimuth):
    """Unit ligand vectors; theta_low is measured from the negative z axis."""
    vectors = []
    for sign, theta in [(1, theta_up), (-1, theta_low)]:
        for k in range(3):
            phi = 2 * np.pi * k / 3 + sign * azimuth / 2
            vectors.append([np.sin(theta) * np.cos(phi),
                            np.sin(theta) * np.sin(phi),
                            sign * np.cos(theta)])
    return np.array(vectors)


def d_weights(n, b_sigma, b_pi):
    u = (TENSORS.reshape(15, 3) @ n.T).reshape(5, 3, 6)
    s = (u * n.T[None, :, :]).sum(axis=1)
    ss = s @ s.T
    flat = u.reshape(5, 18)
    k_matrix = 1.5 * b_sigma**2 * ss + 2 * b_pi**2 * (flat @ flat.T - ss)
    return np.maximum(np.linalg.eigvalsh(k_matrix), 0)


def covalent(n, gap, b_sigma, b_pi):
    w = d_weights(n, b_sigma, b_pi)
    return -np.sum(np.sqrt(gap**2 + 4 * w) - gap)


def repulsion(n):
    cosines = (n @ n.T)[PAIRS]
    return REPULSION * np.sum((2 - 2 * cosines + 1e-12)**-3)


def total(n, gap, b_pi):
    return covalent(n, gap, B_SIGMA, b_pi) + repulsion(n)


# Independent couplings: angular integrals of explicit orbital functions.
nodes, node_weights = np.polynomial.legendre.leggauss(6)
phis = np.arange(8) * 2 * np.pi / 8
zgrid, pgrid = np.meshgrid(nodes, phis, indexing="ij")
z = zgrid.ravel()
x = (np.sqrt(1 - zgrid**2) * np.cos(pgrid)).ravel()
y = (np.sqrt(1 - zgrid**2) * np.sin(pgrid)).ravel()
POINTS = np.array([x, y, z]).T
SOLID_WEIGHTS = np.repeat(node_weights * 2 * np.pi / 8, 8)
D_FUNCTIONS = np.sqrt(15 / (4 * np.pi)) * np.array([
    x * y, y * z, z * x, (x*x - y*y) / 2, (3*z*z - 1) / (2*np.sqrt(3))])


def integrated_coupling(n, b_sigma, b_pi, include_pi=True):
    sigma, pi = [], []
    for direction in n:
        along = POINTS @ direction
        sigma.append(b_sigma * np.sqrt(5/(4*np.pi)) * (3*along**2-1)/2)
        if include_pi:
            helper = np.eye(3)[np.argmin(np.abs(direction))]
            e1 = np.cross(direction, helper)
            e1 /= np.linalg.norm(e1)
            e2 = np.cross(direction, e1)
            for e in (e1, e2):
                pi.append(b_pi*np.sqrt(15/(4*np.pi))*along*(POINTS @ e))
    return (D_FUNCTIONS * SOLID_WEIGHTS) @ np.array(sigma + pi).T


def hamiltonian(n, gap, b_sigma, b_pi, include_pi=True):
    v = integrated_coupling(n, b_sigma, b_pi, include_pi)
    count = v.shape[1]
    h = np.zeros((5 + count, 5 + count))
    h[:5, :5] = gap * np.eye(5)
    h[:5, 5:] = v
    h[5:, :5] = v.T
    return h


def diagonal_energy(n, gap, b_sigma, b_pi):
    levels = np.linalg.eigvalsh(hamiltonian(n, gap, b_sigma, b_pi))
    return 2 * np.sum(levels[:18])


MAGIC = np.arccos(1 / np.sqrt(3))
OCT = two_triangles(MAGIC, MAGIC, np.pi / 3)

# Energy formula and conserved total coupling in unsymmetric structures.
for _ in range(8):
    n = unit_rows(rng.normal(size=(6, 3)))
    v = integrated_coupling(n, B_SIGMA, B_PI)
    assert np.isclose(np.sum(v*v), 6*(B_SIGMA**2+2*B_PI**2), atol=1e-10)
    assert np.isclose(diagonal_energy(n, 4, B_SIGMA, B_PI),
                      covalent(n, 4, B_SIGMA, B_PI), atol=1e-9)
oct_sigma = d_weights(OCT, B_SIGMA, 0)
oct_full = d_weights(OCT, B_SIGMA, B_PI)
assert np.allclose(oct_sigma, [0, 0, 0, 3*B_SIGMA**2, 3*B_SIGMA**2],
                   atol=1e-10)
assert np.allclose(oct_full, [4*B_PI**2]*3 + [3*B_SIGMA**2]*2, atol=1e-10)

# First angular term, checked by diagonalization at a large gap.
test_prism = two_triangles(np.radians(50), np.radians(50), 0)


def p2_square_sum(n):
    c = n @ n.T
    return np.sum(((3*c*c - 1)/2)**2)


far_gap = 100.0
actual_difference = (diagonal_energy(test_prism, far_gap, B_SIGMA, 0)
                     - diagonal_energy(OCT, far_gap, B_SIGMA, 0))
pair_difference = (2*B_SIGMA**4/far_gap**3
                   * (p2_square_sum(test_prism)-p2_square_sum(OCT)))
assert np.isclose(actual_difference, pair_difference, rtol=0.02)

# Equal sharing makes the octahedron a covalent minimum.
equal_pi = np.sqrt(3)/2*B_SIGMA
equal_oct = diagonal_energy(OCT, SMALL_GAP, B_SIGMA, equal_pi)
for _ in range(100):
    n = unit_rows(rng.normal(size=(6, 3)))
    assert diagonal_energy(n, SMALL_GAP, B_SIGMA, equal_pi) >= equal_oct-1e-9


def twist_coefficient(gap, b_pi):
    we, wt = 3*B_SIGMA**2, 4*b_pi**2
    return -4*(we-wt)*(2/np.sqrt(gap**2+4*wt)-2/np.sqrt(gap**2+4*we))


step = 1e-3
plus = two_triangles(MAGIC, MAGIC, np.pi/3-2*step)
minus = two_triangles(MAGIC, MAGIC, np.pi/3+2*step)
rep_twist = 147*REPULSION/32
rep_numeric = (repulsion(plus)+repulsion(minus)-2*repulsion(OCT))/(2*step**2)
assert np.isclose(rep_twist, rep_numeric, atol=2e-3)
CASES = [("small gap, no pi", SMALL_GAP, 0.0),
         ("small gap, pi", SMALL_GAP, B_PI),
         ("large gap, no pi", LARGE_GAP, 0.0),
         ("large gap, pi", LARGE_GAP, B_PI)]
for _, gap, bp in CASES:
    numeric = (diagonal_energy(plus, gap, B_SIGMA, bp)
               + diagonal_energy(minus, gap, B_SIGMA, bp)
               - 2*diagonal_energy(OCT, gap, B_SIGMA, bp))/(2*step**2)
    assert np.isclose(numeric, twist_coefficient(gap, bp), atol=5e-3)

# The t2g mixing comes only from odd (t1u) ligand sigma combinations.
v0 = integrated_coupling(OCT, B_SIGMA, 0, False)
dv = (integrated_coupling(plus, B_SIGMA, 0, False)
      - integrated_coupling(minus, B_SIGMA, 0, False))/(2*step)
_, d_vectors = np.linalg.eigh(v0 @ v0.T)
to_t2g = d_vectors[:, :3].T @ dv
swap = np.isclose(OCT @ OCT.T, -1, atol=1e-10).astype(float)
odd_part = to_t2g @ (np.eye(6)-swap)/2
mixing_weight = np.sum(odd_part**2)
assert np.isclose(mixing_weight, np.sum(to_t2g**2), rtol=1e-6)
assert np.isclose(mixing_weight, 12*B_SIGMA**2, rtol=1e-4)
sojt_twist = -2*mixing_weight/SMALL_GAP


def best_prisms(gap, bp):
    regular = minimize_scalar(
        lambda t: total(two_triangles(t, t, 0), gap, bp),
        bounds=(np.radians(38), np.radians(68)), method="bounded",
        options={"xatol": 1e-10})
    t = regular.x
    distorted = minimize(
        lambda q: total(two_triangles(q[0], q[1], 0), gap, bp),
        [t+0.13, t-0.13], method="Nelder-Mead",
        options={"xatol": 1e-8, "fatol": 1e-10, "maxiter": 600})
    return regular, distorted


prisms = [best_prisms(gap, bp) for _, gap, bp in CASES]
regular, distorted = prisms[0]
alkyl_oct = total(OCT, SMALL_GAP, 0)
halide_oct = total(OCT, LARGE_GAP, B_PI)
assert regular.fun < alkyl_oct
assert distorted.fun < regular.fun - 0.01
assert prisms[3][0].fun > halide_oct
assert twist_coefficient(SMALL_GAP, 0)+rep_twist < 0
assert twist_coefficient(LARGE_GAP, 0)+rep_twist < 0
assert twist_coefficient(LARGE_GAP, B_PI)+rep_twist > 0

# Orbital analysis of the regular prism opening one face and closing the other.
t0 = regular.x
geometries = [two_triangles(t0+s*step, t0-s*step, 0) for s in (-1, 0, 1)]
hm, h0, hp = [hamiltonian(n, SMALL_GAP, B_SIGMA, 0, False)
              for n in geometries]
h1, h2 = (hp-hm)/(2*step), (hp-2*h0+hm)/step**2
levels, orbitals = np.linalg.eigh(h0)
h1_mo = orbitals.T @ h1 @ orbitals
h2_mo = orbitals.T @ h2 @ orbitals
mixing = 2*h1_mo[:6, 6:]**2/(levels[:6, None]-levels[None, 6:])
direct_part = np.trace(h2_mo[:6, :6])
odd_ligand = np.r_[np.zeros(5), np.ones(3), -np.ones(3)]/np.sqrt(6)
odd_index = np.argmax(np.abs(odd_ligand @ orbitals[:, :6]))
dz2_index = np.argmax(np.abs(orbitals[4, 6:]))
a2_mixing = mixing[odd_index, dz2_index]
assert np.isclose(a2_mixing, np.sum(mixing[odd_index]), rtol=1e-6)
other_mixing = np.sum(mixing)-a2_mixing
prism_cov = np.array([covalent(n, SMALL_GAP, B_SIGMA, 0) for n in geometries])
cov_curve = (prism_cov[0]-2*prism_cov[1]+prism_cov[2])/(2*step**2)
assert np.isclose(direct_part+np.sum(mixing), cov_curve, atol=0.02)
prism_rep = np.array([repulsion(n) for n in geometries])
rep_curve = (prism_rep[0]-2*prism_rep[1]+prism_rep[2])/(2*step**2)
assert cov_curve+rep_curve < 0

# Full angular searches; normalization keeps every ligand at distance R.
def search(function, first, starts):
    best = None
    for number in range(starts):
        guess = first+0.04*rng.normal(size=(6, 3)) if number == 0 else \
            unit_rows(rng.normal(size=(6, 3)))
        result = minimize(lambda q: function(unit_rows(q.reshape(6, 3))),
                          guess.ravel(), method="BFGS",
                          options={"gtol": 2e-5, "maxiter": 180})
        if best is None or result.fun < best.fun:
            best = result
    return best.fun, unit_rows(best.x.reshape(6, 3))


c3v = two_triangles(*distorted.x, 0)
alkyl_min, alkyl_shape = search(lambda n: total(n, SMALL_GAP, 0), c3v, 14)
halide_min, halide_shape = search(lambda n: total(n, LARGE_GAP, B_PI), OCT, 10)
rep_min, _ = search(repulsion, test_prism, 6)
assert alkyl_min <= distorted.fun+1e-5
assert np.isclose(halide_min, halide_oct, atol=1e-4)
assert np.isclose(rep_min, repulsion(OCT), atol=1e-4)


def pyramid(theta):
    phi = np.arange(5)*2*np.pi/5
    ring = np.array([np.sin(theta)*np.cos(phi), np.sin(theta)*np.sin(phi),
                     np.full(5, np.cos(theta))]).T
    return np.vstack([[0, 0, 1], ring])


pent = minimize_scalar(lambda t: total(pyramid(t), SMALL_GAP, 0),
                       bounds=(np.pi/2, np.radians(125)), method="bounded")


def critical_pi(gap):
    return brentq(lambda b: twist_coefficient(gap, b)+rep_twist,
                  0, equal_pi-1e-8)


def pair_angles(n):
    cosines = np.clip((n @ n.T)[PAIRS], -1, 1)
    return np.sort(np.degrees(np.arccos(cosines)))


def face_angle(theta):
    return np.degrees(np.arccos((3*np.cos(theta)**2-1)/2))


print(f"sigma coupling: {B_SIGMA:.2f} eV; pi coupling when on: {B_PI:.2f} eV")
print(f"small and large gaps: {SMALL_GAP:.1f}, {LARGE_GAP:.1f} eV")
print(f"repulsion strength B: {REPULSION:.2f} eV")
print(f"octahedron we: {oct_full[-1]:.3f} eV^2; wt with pi: {oct_full[0]:.3f} eV^2")
print(f"pi coupling for equal we and wt: {equal_pi:.4f} eV")
print(f"P2^2 sum, octahedron: {p2_square_sum(OCT):.4f}")
print(f"P2^2 sum, 50-degree regular prism: {p2_square_sum(test_prism):.4f}")
print(f"repulsion twist coefficient: {rep_twist:.4f} eV/rad^2")
print(f"t1u-t2g mixing part, small gap, no pi: {sojt_twist:.4f} eV/rad^2")
print(f"lost e_g bonding part: {twist_coefficient(SMALL_GAP, 0)-sojt_twist:.4f} eV/rad^2")
for (name, gap, bp), (reg, dist) in zip(CASES, prisms):
    cov = twist_coefficient(gap, bp)
    print(f"{name}: covalent twist {cov:.4f}, total {cov+rep_twist:.4f} eV/rad^2")
    print(f"{name}: regular prism - octahedron {reg.fun-total(OCT, gap, bp):.4f} eV")
    print(f"{name}: best C3v-family prism - octahedron "
          f"{dist.fun-total(OCT, gap, bp):.4f} eV")
print(f"critical pi coupling, small gap: {critical_pi(SMALL_GAP):.4f} eV")
print(f"critical pi coupling, large gap: {critical_pi(LARGE_GAP):.4f} eV")
print(f"alkyl-like octahedron: covalent {covalent(OCT, SMALL_GAP, B_SIGMA, 0):.4f},"
      f" repulsion {repulsion(OCT):.4f} eV")
print(f"alkyl-like regular prism: covalent {prism_cov[1]:.4f},"
      f" repulsion {prism_rep[1]:.4f} eV")
print(f"alkyl-like C3v prism: covalent {covalent(c3v, SMALL_GAP, B_SIGMA, 0):.4f},"
      f" repulsion {repulsion(c3v):.4f} eV")
print(f"regular prism polar angle: {np.degrees(t0):.2f} degrees")
print(f"C3v polar angles: {np.degrees(distorted.x[0]):.2f}, "
      f"{np.degrees(distorted.x[1]):.2f} degrees")
print(f"C3v face L-M-L angles: {face_angle(distorted.x[0]):.2f}, "
      f"{face_angle(distorted.x[1]):.2f} degrees")
print(f"C3v - regular prism: {distorted.fun-regular.fun:.4f} eV")
print("C3v d weights:", np.round(d_weights(c3v, B_SIGMA, 0), 3), "eV^2")
print(f"a2'' distortion, direct bonding change: {direct_part:.4f} eV/rad^2")
print(f"a2'' distortion, ligand a2''-dz2 mixing: {a2_mixing:.4f} eV/rad^2")
print(f"a2'' distortion, e'-e'' mixing: {other_mixing:.4f} eV/rad^2")
print(f"a2'' distortion, repulsion: {rep_curve:.4f} eV/rad^2")
print(f"a2'' distortion, total: {cov_curve+rep_curve:.4f} eV/rad^2")
print(f"pentagonal pyramid - C3v prism: {pent.fun-distorted.fun:.4f} eV")
print(f"alkyl-like full search - C3v prism: {alkyl_min-distorted.fun:.6f} eV")
print("alkyl-like full-search angles (degrees):")
print(" ".join(f"{a:.1f}" for a in pair_angles(alkyl_shape)))
print(f"fluoride-like full search - octahedron: {halide_min-halide_oct:.6f} eV")
print("fluoride-like full-search angles (degrees):")
print(" ".join(f"{a:.1f}" for a in pair_angles(halide_shape)))
print(f"repulsion-only search - octahedron: {rep_min-repulsion(OCT):.6f} eV")
print("checks complete")
```

It prints:

```
sigma coupling: 2.50 eV; pi coupling when on: 1.50 eV
small and large gaps: 4.0, 8.0 eV
repulsion strength B: 0.70 eV
octahedron we: 18.750 eV^2; wt with pi: 9.000 eV^2
pi coupling for equal we and wt: 2.1651 eV
P2^2 sum, octahedron: 18.0000
P2^2 sum, 50-degree regular prism: 10.7317
repulsion twist coefficient: 3.2156 eV/rad^2
t1u-t2g mixing part, small gap, no pi: -37.5000 eV/rad^2
lost e_g bonding part: 15.7242 eV/rad^2
small gap, no pi: covalent twist -21.7757, total -18.5601 eV/rad^2
small gap, no pi: regular prism - octahedron -1.6226 eV
small gap, no pi: best C3v-family prism - octahedron -1.7170 eV
small gap, pi: covalent twist -2.6400, total 0.5756 eV/rad^2
small gap, pi: regular prism - octahedron 0.0076 eV
small gap, pi: best C3v-family prism - octahedron 0.0076 eV
large gap, no pi: covalent twist -6.0272, total -2.8115 eV/rad^2
large gap, no pi: regular prism - octahedron -0.3398 eV
large gap, no pi: best C3v-family prism - octahedron -0.3398 eV
large gap, pi: covalent twist -1.1841, total 2.0315 eV/rad^2
large gap, pi: regular prism - octahedron 0.1455 eV
large gap, pi: best C3v-family prism - octahedron 0.1455 eV
critical pi coupling, small gap: 1.4338 eV
critical pi coupling, large gap: 0.9928 eV
alkyl-like octahedron: covalent -11.0788, repulsion 1.0828 eV
alkyl-like regular prism: covalent -12.9597, repulsion 1.3411 eV
alkyl-like C3v prism: covalent -13.3874, repulsion 1.6744 eV
regular prism polar angle: 50.95 degrees
C3v polar angles: 62.42, 44.37 degrees
C3v face L-M-L angles: 100.28, 74.54 degrees
C3v - regular prism: -0.0944 eV
C3v d weights: [ 1.93   5.819  5.819 11.966 11.966] eV^2
a2'' distortion, direct bonding change: 27.0320 eV/rad^2
a2'' distortion, ligand a2''-dz2 mixing: -38.7763 eV/rad^2
a2'' distortion, e'-e'' mixing: -7.8792 eV/rad^2
a2'' distortion, repulsion: 12.2027 eV/rad^2
a2'' distortion, total: -7.4206 eV/rad^2
pentagonal pyramid - C3v prism: 0.1609 eV
alkyl-like full search - C3v prism: 0.000000 eV
alkyl-like full-search angles (degrees):
73.2 73.2 73.2 74.5 74.5 74.5 100.3 100.3 100.3 129.9 129.9 129.9 129.9 129.9 129.9
fluoride-like full search - octahedron: 0.000000 eV
fluoride-like full-search angles (degrees):
90.0 90.0 90.0 90.0 90.0 90.0 90.0 90.0 90.0 90.0 90.0 90.0 180.0 180.0 180.0
repulsion-only search - octahedron: 0.000000 eV
checks complete
```
